**Thickness dependence of a Gaussian charge's energy in an h-BN slab model**

The program computes the isolated energy $U$ of a unit Gaussian charge of width $\sigma$ centred in a uniaxial slab of thickness $d$, with the sheet lengths $a_\parallel$ and $a_\perp$ ($4\pi$ times the in-plane and normal sheet polarisabilities) held fixed. For $a_\parallel=13$ Å, $a_\perp=2.2$ Å and $\sigma=0.75$ Å, $U$ rises by 0.447 eV between $d=3$ and 6 Å, of which 0.359 eV is the in-plane term of the integrated slope $dU/dd$, taken with both polarisabilities present. The program asserts that the matched solution agrees with a finite-volume solution of the Poisson equation and with the known vacuum self-energy, and that the flat-charge formula agrees with the same finite-volume solver. It also asserts the long-wave slope of the interaction, and the equality of the integrated field formula for $dU/dd$ with the direct energy difference. A further assertion confirms that, for large cells repeated only in the plane, the thickness change of the isolated-minus-periodic energy falls nearly as the inverse cube of the cell period, with a computed power of 2.977 between 200 and 400 Å. The output shows that this change is 0.107 eV for a 15 Å hexagonal cell. It also shows that the isolated change depends strongly on $\sigma$, from 0.94 eV at 0.5 Å to 0.06 eV at 1.5 Å.

## Numerical check

```python
"""Isolated energy of a Gaussian charge centred in a uniaxial dielectric slab.

Result under test: with fixed sheet polarisabilities the energy still depends on
the assumed thickness d, and its slope is
  dU/dd = K/(8 pi d) { a_in [<P>-P(face)] + a_out [<Q>-Q(face)] }.
Symbols (lengths in angstrom, energies in eV, unit charge):
  K       e^2/(4 pi eps0)
  a_in    4 pi x in-plane sheet polarisability, eps_in = 1 + a_in/d
  a_out   4 pi x normal sheet polarisability,   1/eps_out = 1 - a_out/d
  sigma   Gaussian width, density ~ exp(-r^2/(2 sigma^2))
  P, Q    in-plane integrals of E_parallel^2 and D_z^2; <> = slab average
  F(k)    k/(2 pi) x interaction of the normal charge profile with itself
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solveh_banded
from scipy.special import erf, j1, ndtr

K = const.e / (4 * np.pi * const.epsilon_0) * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
A_IN, A_OUT, SIGMA = 13.0, 2.2, 0.75
D_THIN, D_THICK = 3.0, 6.0

NODES = 10
X, WX = leg.leggauss(NODES)
# matrix giving the integral from -1 to each node of a nodal polynomial
CUMULATIVE = np.column_stack(
    [leg.legval(X, leg.legint(np.eye(NODES)[m], lbnd=-1))
     for m in range(NODES)]) @ np.linalg.inv(leg.legvander(X, NODES - 1))


def k_rule(sigma, n=60, k_min=0.0):
    """Quadrature in k, with nodes crowded towards the lower end."""
    x, w = leg.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    span = 6 / sigma - k_min
    return k_min + span * x**2, 2 * span * x * w


def normal_profile(z, sigma):
    return np.exp(-z**2 / (2 * sigma**2)) / (np.sqrt(2 * np.pi) * sigma)


def slab_fields(k, d, sigma, a_in=A_IN, a_out=A_OUT, elements=12):
    """Potential and displacement for z > 0 from matched solutions."""
    h = d / 2
    eps_in, eps_out = 1 + a_in / d, 1 / (1 - a_out / d)
    g = np.sqrt(eps_in * eps_out)
    k = np.asarray(k, float)[:, None, None]
    kap = k * np.sqrt(eps_in / eps_out)
    edges = np.concatenate([np.linspace(0, h, elements + 1),
                            np.linspace(h, h + 8 * sigma, elements + 1)[1:]])
    half = np.diff(edges)[:, None] / 2
    z = edges[:-1, None] + half * (X + 1)
    weight = half * WX
    inside = z < h
    ch, sh = np.cosh(kap * h), np.sinh(kap * h)
    y = k * (z - h)
    # u is even about the centre, v decays into the vacuum
    u = np.where(inside, np.cosh(kap * z), ch * np.cosh(y) + g * sh * np.sinh(y))
    du = k * np.where(inside, g * np.sinh(kap * z),
                      ch * np.sinh(y) + g * sh * np.cosh(y))
    b = kap * (h - z)
    v = np.where(inside, np.cosh(b) + np.sinh(b) / g, np.exp(-y))
    dv = -k * np.where(inside, g * np.sinh(b) + np.cosh(b), np.exp(-y))
    wronskian = k * (ch + g * sh)
    rho = normal_profile(z, sigma)
    ru, rv = rho * u, rho * v
    tot_u = (ru * weight).sum(-1, keepdims=True)
    tot_v = (rv * weight).sum(-1, keepdims=True)
    below = (ru @ CUMULATIVE.T) * half + np.cumsum(tot_u, axis=1) - tot_u
    above = (np.cumsum(tot_v[:, ::-1], axis=1)[:, ::-1]
             - (rv @ CUMULATIVE.T) * half)
    phi = 4 * np.pi * (v * below + u * above) / wronskian
    disp = -4 * np.pi * (dv * below + du * above) / wronskian
    bu = tot_u[:, :elements].sum(axis=1, keepdims=True)
    av = tot_v[:, elements:].sum(axis=1, keepdims=True)
    phi_face = (4 * np.pi * (bu + ch * av) / wronskian)[:, 0, 0]
    disp_face = (-4 * np.pi * (-k * bu + k * g * sh * av) / wronskian)[:, 0, 0]
    f = k[:, 0, 0] / np.pi * (rho * phi * weight).sum(axis=(1, 2))
    return dict(F=f, phi=phi, disp=disp, weight=weight, inside=inside,
                phi_face=phi_face, disp_face=disp_face)


def energy(d, sigma=SIGMA, a_in=A_IN, a_out=A_OUT, n=60, elements=12, k_min=0.0):
    k, w = k_rule(sigma, n, k_min)
    f = slab_fields(k, d, sigma, a_in, a_out, elements)["F"]
    return K / 2 * np.sum(w * np.exp(-(k * sigma)**2) * f)


def change(**options):
    return energy(D_THICK, **options) - energy(D_THIN, **options)


def thickness_slope(d, sigma=SIGMA):
    """In-plane and normal parts of dU/dd from the fields alone."""
    k, w = k_rule(sigma)
    s = slab_fields(k, d, sigma)
    measure = w * k / (2 * np.pi) * np.exp(-(k * sigma)**2)
    mean_w = s["weight"] * s["inside"] / (d / 2)
    p_mean = np.sum(measure * k**2 * (s["phi"]**2 * mean_w).sum(axis=(1, 2)))
    q_mean = np.sum(measure * (s["disp"]**2 * mean_w).sum(axis=(1, 2)))
    p_face = np.sum(measure * k**2 * s["phi_face"]**2)
    q_face = np.sum(measure * s["disp_face"]**2)
    pre = K / (8 * np.pi * d)
    return np.array([pre * A_IN * (p_mean - p_face),
                     pre * A_OUT * (q_mean - q_face)])


def energy_grid(d, sigma=SIGMA, soft=0.0, flat=False):
    """Finite-volume solution of the Poisson equation, any edge shape."""
    h = d / 2
    n_in = int(np.ceil(h / 0.01))
    dz = h / n_in
    z = (np.arange(int(np.ceil((h + 8 * sigma) / dz))) + 0.5) * dz
    if soft > 0:
        share = (erf((z + h) / soft) - erf((z - h) / soft)) / (2 * d)
    else:
        share = (z < h) / d
    eps_in, inv_out = 1 + A_IN * share, 1 - A_OUT * share
    link = 2 / (dz * (inv_out[:-1] + inv_out[1:]))
    rho = normal_profile(z, sigma)
    total = 0.0
    for k, w in zip(*k_rule(sigma)):
        diag = k**2 * eps_in * dz
        diag[:-1] += link
        diag[1:] += link
        diag[-1] += k / (1 + k * dz / 2)
        band = np.zeros((2, z.size))
        band[0, 1:] = -link
        band[1] = diag
        if flat:
            rhs = np.zeros(z.size)
            rhs[0] = 2 * np.pi
            phi = solveh_banded(band, rhs)
            f = k / (2 * np.pi) * (phi[0] + np.pi * dz * inv_out[0])
        else:
            phi = solveh_banded(band, 4 * np.pi * rho * dz)
            f = k / np.pi * np.sum(rho * phi) * dz
        total += w * np.exp(-(k * sigma)**2) * f
    return K / 2 * total


def energy_flat(d, sigma=SIGMA):
    """Closed integrand for a charge with no extent along the normal."""
    k, w = k_rule(sigma)
    eps_in, eps_out = 1 + A_IN / d, 1 / (1 - A_OUT / d)
    g = np.sqrt(eps_in * eps_out)
    t = np.tanh(k * np.sqrt(eps_in / eps_out) * d / 2)
    return K / 2 * np.sum(w * np.exp(-(k * sigma)**2) * (1 + t / g) / (1 + g * t))


def screened_separation(d, sigma=SIGMA):
    """Mean normal separation of two charge elements, weighted by 1/eps_out."""
    def spread(z):
        return ndtr(z / sigma) * ndtr(-z / sigma)
    inner = quad(spread, 0, d / 2)[0]
    outer = quad(spread, d / 2, d / 2 + 10 * sigma)[0]
    return 4 * ((1 - A_OUT / d) * inner + outer)


# --- tests of the energy ---
vacuum = energy(4.0, a_in=0.0, a_out=0.0)
vacuum_known = K / (2 * np.sqrt(np.pi) * SIGMA)
assert abs(vacuum - vacuum_known) < 1e-6
grid_error, flat_error = 0.0, 0.0
for d in (D_THIN, D_THICK):
    grid_error = max(grid_error, abs(energy_grid(d) - energy(d)))
    flat_error = max(flat_error, abs(energy_grid(d, flat=True) - energy_flat(d)))
# the grid solver has a second-order error at a spacing of 0.01 angstrom
assert grid_error < 5e-4 and flat_error < 5e-4

# --- long-wave slope of F: only the normal extent brings in the thickness ---
separations = []
for d in (D_THIN, D_THICK):
    k_small = np.array([1e-4, 2e-4])
    secant = (1 - slab_fields(k_small, d, SIGMA)["F"]) / k_small
    m = screened_separation(d)
    separations.append(m)
    assert abs(2 * secant[0] - secant[1] - (A_IN + A_OUT) / 2 - m) < 1e-3

# --- integrated slope against the direct difference ---
delta = change()
xd, wd = leg.leggauss(10)
mid, half_range = (D_THICK + D_THIN) / 2, (D_THICK - D_THIN) / 2
parts = sum(w * half_range * thickness_slope(mid + half_range * x)
            for x, w in zip(xd, wd))
assert abs(parts.sum() - delta) < 1e-5
shift = change(n=120, elements=24) - delta
assert abs(shift) < 1e-6

# --- thickness change of the isolated-minus-periodic energy, in-plane images only ---
k_max = 6 / SIGMA
x_knots = np.linspace(0.003, 1, 800)
k_knots = k_max * x_knots**2
f_diff = (slab_fields(k_knots, D_THICK, SIGMA)["F"]
          - slab_fields(k_knots, D_THIN, SIGMA)["F"])
kernel = CubicSpline(x_knots, 2 * np.pi * K * f_diff / k_knots
                     * np.exp(-(k_knots * SIGMA)**2))


def correction_change(period):
    step = 4 * np.pi / (np.sqrt(3) * period)
    top = int(1.2 * k_max / step) + 2
    i = np.arange(-top, top + 1)
    g_len = step * np.sqrt(i[:, None]**2 + i[:, None] * i + i**2.0)
    g_len = g_len[g_len <= k_max]
    area = np.sqrt(3) / 2 * period**2
    return delta - kernel(np.sqrt(g_len / k_max)).sum() / (2 * area)


power = np.log2(correction_change(200.0) / correction_change(400.0))
# the next term of the large-cell series still shifts the power slightly
assert abs(power - 3) < 0.15

# --- sizes of neglected effects ---
delta_ionic = change(a_in=19.0)
delta_soft = energy_grid(D_THICK, soft=0.5) - energy_grid(D_THIN, soft=0.5)
delta_out = change(a_out=1.1 * A_OUT)
delta_short = change(k_min=1.0)


def peak_field(d):
    """Largest in-plane field in the central plane, MV/cm."""
    k, w = k_rule(SIGMA)
    phi0 = slab_fields(k, d, SIGMA)["phi"][:, 0, 0]
    r = np.linspace(0.05, 4, 200)[:, None]
    amplitude = w * k**2 / (2 * np.pi) * np.exp(-(k * SIGMA)**2 / 2) * phi0
    return 100 * K * np.max((amplitude * j1(k * r)).sum(axis=1))


print(f"K = e^2/(4 pi eps0): {K:.4f} eV angstrom")
print(f"a_in (rough): {A_IN:.1f} angstrom; a_out (rough): {A_OUT:.1f} angstrom")
print(f"sheet polarisabilities a/(4 pi): in-plane {A_IN/4/np.pi:.3f},"
      f" normal {A_OUT/4/np.pi:.3f} angstrom")
print(f"Gaussian width sigma: {SIGMA:.2f} angstrom")
print(f"vacuum self-energy: {vacuum:.4f} eV")
for d in (3.0, 4.0, 5.0, 6.0):
    print(f"d = {d:.0f} angstrom: eps_in {1+A_IN/d:.3f}, eps_out"
          f" {1/(1-A_OUT/d):.3f}, charge inside"
          f" {100*erf(d/2/SIGMA/np.sqrt(2)):.2f} %, U {energy(d):.4f} eV")
print(f"change U(6)-U(3): {delta:.4f} eV = {1000*delta/HARTREE:.3f} mHa")
print(f"change relative to U(3): {100*delta/energy(D_THIN):.2f} %")
print(f"in-plane term of integrated slope: {parts[0]:.4f} eV")
print(f"normal term of integrated slope: {parts[1]:.4f} eV")
for d in (3.0, 6.0):
    s_in, s_out = thickness_slope(d)
    print(f"slope dU/dd at {d:.0f} angstrom: in-plane {s_in:.4f},"
          f" normal {s_out:.4f}, sum {s_in+s_out:.4f} eV/angstrom")
print(f"flat charge: U(3) {energy_flat(3.0):.4f}, U(6) {energy_flat(6.0):.4f},"
      f" change {energy_flat(6.0)-energy_flat(3.0):.4f} eV")
print(f"screened separation m: d=3 {separations[0]:.4f},"
      f" d=6 {separations[1]:.4f} angstrom")
for s in (0.5, 1.0, 1.5):
    print(f"sigma {s:.1f} angstrom: U(3) {energy(3.0, sigma=s):.4f} eV,"
          f" change {change(sigma=s):.4f} eV")
for period in (10.0, 15.0, 30.0, 60.0):
    print(f"isolated-minus-periodic change, in-plane period {period:.0f} angstrom:"
          f" {correction_change(period):.5f} eV")
print(f"large-cell decay power (200 to 400 angstrom): {power:.3f}")
print(f"change with ionic motion, a_in = 19 angstrom: {delta_ionic:.4f} eV")
print(f"change with edges softened over 0.5 angstrom: {delta_soft:.4f} eV")
print(f"change with a_out raised by 10 %: {delta_out:.4f} eV")
print(f"part of change from in-plane k > 1 per angstrom: {delta_short:.4f} eV")
print(f"peak in-plane field: d=3 {peak_field(3.0):.0f},"
      f" d=6 {peak_field(6.0):.0f} MV/cm")
print(f"shift of change on doubling both quadratures: {shift:.1e} eV")
print(f"largest gap to grid solver: Gaussian {grid_error:.1e},"
      f" flat {flat_error:.1e} eV")
print("all good")
```

Printed output:

```
K = e^2/(4 pi eps0): 14.3996 eV angstrom
a_in (rough): 13.0 angstrom; a_out (rough): 2.2 angstrom
sheet polarisabilities a/(4 pi): in-plane 1.035, normal 0.175 angstrom
Gaussian width sigma: 0.75 angstrom
vacuum self-energy: 5.4161 eV
d = 3 angstrom: eps_in 5.333, eps_out 3.750, charge inside 95.45 %, U 2.0560 eV
d = 4 angstrom: eps_in 4.250, eps_out 2.222, charge inside 99.23 %, U 2.1857 eV
d = 5 angstrom: eps_in 3.600, eps_out 1.786, charge inside 99.91 %, U 2.3444 eV
d = 6 angstrom: eps_in 3.167, eps_out 1.579, charge inside 99.99 %, U 2.5034 eV
change U(6)-U(3): 0.4473 eV = 16.439 mHa
change relative to U(3): 21.76 %
in-plane term of integrated slope: 0.3586 eV
normal term of integrated slope: 0.0887 eV
slope dU/dd at 3 angstrom: in-plane 0.0742, normal 0.0233, sum 0.0975 eV/angstrom
slope dU/dd at 6 angstrom: in-plane 0.1270, normal 0.0280, sum 0.1550 eV/angstrom
flat charge: U(3) 2.7627, U(6) 4.1648, change 1.4021 eV
screened separation m: d=3 0.2441, d=6 0.5360 angstrom
sigma 0.5 angstrom: U(3) 2.6245 eV, change 0.9428 eV
sigma 1.0 angstrom: U(3) 1.7502 eV, change 0.2238 eV
sigma 1.5 angstrom: U(3) 1.3888 eV, change 0.0594 eV
isolated-minus-periodic change, in-plane period 10 angstrom: 0.25091 eV
isolated-minus-periodic change, in-plane period 15 angstrom: 0.10745 eV
isolated-minus-periodic change, in-plane period 30 angstrom: 0.02159 eV
isolated-minus-periodic change, in-plane period 60 angstrom: 0.00356 eV
large-cell decay power (200 to 400 angstrom): 2.977
change with ionic motion, a_in = 19 angstrom: 0.4133 eV
change with edges softened over 0.5 angstrom: 0.4292 eV
change with a_out raised by 10 %: 0.4412 eV
part of change from in-plane k > 1 per angstrom: 0.1338 eV
peak in-plane field: d=3 121, d=6 201 MV/cm
shift of change on doubling both quadratures: -8.9e-16 eV
largest gap to grid solver: Gaussian 3.1e-06, flat 8.5e-05 eV
all good
```
